# Phonons and Fermions Share the Same Quantum of Thermal Conductance: verification in Python

```python
"""
Result under test: a perfectly transmitting boson (phonon) branch that rises
steadily from zero energy to many kB T, and a perfectly transmitting fermion
channel (one spin, one forward-moving state at each energy from far below to far
above the chemical potential mu), both have thermal conductance
    kappa0 = pi^2 kB^2 T / (3 h).
Symbols: x = energy/(kB T), for fermions measured from mu; tau = transmission;
L_n = integral of x^n tau/(4 cosh^2(x/2)); conductance integrals are in units
of kB^2 T/h, in which kappa0 is pi^2/3.
Example: square MgO beam (rough elastic data) and a model electron point contact.
"""
import numpy as np
from numpy.polynomial.legendre import legder
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expit

kB, h, hbar, e = const.k, const.h, const.hbar, const.e
QUANTUM = np.pi**2 / 3


def integrate(f, a, b):
    """Quadrature, split at zero when zero lies inside the range."""
    if a < 0 < b:
        return integrate(f, a, 0) + integrate(f, 0, b)
    return quad(f, a, b, limit=400, epsabs=1e-11, epsrel=1e-10)[0]


def boson_weight(x):
    return (x / (2 * np.sinh(x / 2)))**2


def fermion_weight(x):
    return (x / (2 * np.cosh(x / 2)))**2


# ---- conductance integrals -------------------------------------------------
boson = integrate(boson_weight, 0, 60)
fermion = integrate(fermion_weight, -60, 60)
fermion_half = integrate(fermion_weight, 0, 60)
classical = integrate(lambda x: x**2 * np.exp(-x), 0, 60)
assert abs(boson - QUANTUM) < 1e-8
assert abs(fermion - QUANTUM) < 1e-8
assert abs(fermion_half - QUANTUM / 2) < 1e-8
assert abs(classical - 2) < 1e-8

# occupation identity that links the two statistics
for x in (0.3, 1.0, 4.0):
    assert abs(expit(-x) - (1 / np.expm1(x) - 2 / np.expm1(2 * x))) < 1e-12

# dispersion drops out if energy rises steadily with wavenumber; example with
# group velocity 2k, integrated over wavenumber
boson_k = integrate(lambda k: 2 * k * boson_weight(k**2), 0, 7.5)
fermion_k = integrate(lambda k: 2 * k * fermion_weight(k**2 - 30), 0, 9.5)
assert abs(boson_k - QUANTUM) < 1e-7 and abs(fermion_k - QUANTUM) < 1e-7

# ---- finite temperature difference, from the occupations themselves --------
T, T_hot, T_cold = 0.1, 0.11, 0.09            # K
hot, cold = T_hot / T, T_cold / T
flow_boson = integrate(
    lambda x: x / np.expm1(x / hot) - x / np.expm1(x / cold), 0, 60)
flow_fermion = integrate(
    lambda x: x * (expit(-x / hot) - expit(-x / cold)), -60, 60)
particle_flow = integrate(
    lambda x: expit(-x / hot) - expit(-x / cold), -60, 60)
flow_formula = np.pi**2 / 6 * (hot**2 - cold**2)
assert abs(flow_boson - flow_formula) < 1e-8
assert abs(flow_fermion - flow_formula) < 1e-8
assert abs(particle_flow) < 1e-9

# ---- counting of states on a ring ------------------------------------------
top = 12
boson_states = [1] + [0] * top
for mode in range(1, top + 1):
    for energy in range(mode, top + 1):
        boson_states[energy] += boson_states[energy - mode]
cap = 2 * top + 4                              # energies doubled to be integers
fermion_states = {(0, 0): 1}
for level in range(1, cap + 1, 2):
    for charge in (1, -1):                     # one particle level, one hole level
        new = dict(fermion_states)
        for (energy, total), count in fermion_states.items():
            if energy + level <= cap:
                key = (energy + level, total + charge)
                new[key] = new.get(key, 0) + count
        fermion_states = new
for Q in (0, 1, 2):
    for n in range(top + 1):
        assert fermion_states[(2 * n + Q * Q, Q)] == boson_states[n]

spacing = 0.001                                # level spacing / (kB T)
m = np.arange(1, 60001)
xb, xf = m * spacing, (m - 0.5) * spacing
ring_boson = np.sum(xb / np.expm1(xb))
ring_fermion = 2 * np.sum(xf * expit(-xf))
assert abs(ring_fermion - ring_boson - 0.5) < 1e-3
assert abs(ring_boson * spacing - np.pi**2 / 6) < 1e-3
assert abs(ring_fermion * spacing - np.pi**2 / 6) < 1e-3


# ---- open-circuit conductance ----------------------------------------------
def open_circuit(tau, low=-60, high=60):
    L = [integrate(lambda x: x**n * tau(x) / (4 * np.cosh(x / 2)**2), low, high)
         for n in range(3)]
    return L[2] - L[1]**2 / L[0]


edge = open_circuit(lambda x: 1.0, 0, 60)      # mu exactly at the band edge
deep = open_circuit(lambda x: 1.0, -10, 60)    # mu 10 kB T above the edge
assert abs(edge - (np.pi**2 / 6 - 2 * np.log(2)**2)) < 1e-8
dT = 0.01


def occupation_difference(x, shift):
    return (expit(-(x + shift / 2) / (1 + dT / 2))
            - expit(-(x - shift / 2) / (1 - dT / 2)))


shift0 = brentq(lambda s: integrate(
    lambda x: occupation_difference(x, s), 0, 60), -0.1, 0.1, xtol=1e-13)
edge_direct = integrate(lambda x: x * occupation_difference(x, shift0), 0, 60) / dT
assert abs(edge_direct - edge) < 1e-3          # finite dT leaves an O(dT^2) error

# ---- electron point contact: saddle-shaped barrier, model parameters -------
bottom, next_bottom, curvature = -2.0, 3.0, 1.0   # meV, energies from mu


def contact_ratio(temperature):
    kT = kB * temperature / e * 1e3

    def tau(x):
        return (expit(2 * np.pi * (x * kT - bottom) / curvature)
                + expit(2 * np.pi * (x * kT - next_bottom) / curvature))
    return open_circuit(tau) / QUANTUM


contact_cold, contact_warm = contact_ratio(T), contact_ratio(4.0)
assert abs(contact_cold - 1) < 1e-4

# ---- MgO beam: full elastic spectrum ---------------------------------------
c11, c12, c44, density = 300e9, 95e9, 155e9, 3600.0   # Pa, kg/m^3, rough
width = 100e-9
v_shear = np.sqrt(c44 / density)
young = c11 - 2 * c12**2 / (c11 + c12)
v_bar = np.sqrt(young / density)


def beam_solver(order):
    """Frequencies in units v_shear/width at wavenumber k in units 1/width."""
    size = order + 1
    D = np.zeros((size, size))
    for n in range(1, size):
        c = legder(np.eye(size)[n])
        for j, value in enumerate(c):
            D[j, n] = 2 * np.sqrt((2 * n + 1) / (2 * j + 1)) * value
    one = np.eye(size)
    Dx, Dy, I = np.kron(D, one), np.kron(one, D), np.eye(size**2)
    O = np.zeros_like(I)

    def frequencies(k):
        normal = [np.hstack(b) for b in ((Dx, O, O), (O, Dy, O), (O, O, k * I))]
        shear = [np.hstack(b) for b in
                 ((Dy, Dx, O), (-k * I, O, Dx), (O, -k * I, Dy))]
        trace = sum(normal)
        S = (c11 - c12) * sum(b.T @ b for b in normal) + c12 * trace.T @ trace
        S = (S + c44 * sum(b.T @ b for b in shear)) / c44
        return np.sqrt(np.clip(np.linalg.eigvalsh(S), 0, None))
    return frequencies


beam = beam_solver(7)
at_zero = beam(0.0)
gapless = int(np.sum(at_zero < 1e-3))
assert gapless == 4
assert np.min(abs(at_zero - np.pi)) < 1e-4     # axial shear standing wave
assert abs(beam(0.05)[:4].max() / 0.05 * v_shear / v_bar - 1) < 1e-3
assert np.allclose(beam(3.0)[:8], beam_solver(9)(3.0)[:8], rtol=3e-3)

k_grid = np.linspace(0, 16, 321)
bands = np.array([beam(k)[:40] for k in k_grid])
x_table = np.linspace(1e-9, 80, 80001)
cumulative = cumulative_trapezoid(boson_weight(x_table), x_table, initial=0)


def beam_ratio(temperature, step=1):
    """Sum over branches of the heat carried by forward-moving waves."""
    x = hbar * v_shear / width / (kB * temperature) * bands[::step]
    heat = np.interp(x, x_table, cumulative)
    return np.sum(abs(np.diff(heat, axis=0))) / QUANTUM


beam_cold, beam_warm = beam_ratio(T), beam_ratio(0.3)
assert abs(beam_cold - 4) < 2e-3
# sorted branches lose a little at crossings inside one wavenumber step
assert abs(beam_warm - beam_ratio(0.3, 2)) < 0.02
assert beam_warm > 4.05

# ---- reflection where the beam widens: endless exponential horn --------------------
def horn_transmission(k):                      # k in units 1/flare length
    if k <= 1:
        return 0.0
    q = np.sqrt(k * k - 1)
    return 2 * q / (k + q)


def stepped_bar_transmission(k, slice_length=0.02, length=3000):
    """Bar of many uniform slices, slightly damped so no echo returns."""
    kc = k + 0.002j
    t = complex(np.tan(kc * slice_length))
    t_half = complex(np.tan(kc * slice_length / 2))
    area_ratio = float(np.exp(2 * slice_length))
    y = 0j                                     # free far end; y = u'/u
    for _ in range(int(length / slice_length)):
        y = (kc * t + y) / (1 - y * t / kc)
        y *= area_ratio
    y = (kc * t_half + y) / (1 - y * t_half / kc)
    r = (1j * k - y) / (1j * k + y)
    return 1 - abs(r)**2


for k in (1.5, 2.5):                           # damping shifts the value slightly
    assert abs(stepped_bar_transmission(k) - horn_transmission(k)) < 0.01

horn_length = 10e-6
x_c = hbar * v_bar / (horn_length * kB * T)
horn_loss = (integrate(boson_weight, 0, x_c)
             + integrate(lambda x: boson_weight(x)
                         * (1 - horn_transmission(x / x_c)), x_c, 1)
             + integrate(lambda x: boson_weight(x)
                         * (1 - horn_transmission(x / x_c)), 1, 60))
assert abs(horn_loss / (4 * x_c / 3) - 1) < 0.03
block_boson = integrate(boson_weight, 0, x_c)
block_fermion = integrate(fermion_weight, -x_c, x_c)
assert abs(block_boson / x_c - 1) < 0.01
assert abs(block_fermion / (x_c**3 / 6) - 1) < 0.01

# ---- physical values -------------------------------------------------------
kappa0 = QUANTUM * kB**2 * T / h
lorenz = fermion * kB**2 / h / (e**2 / h)
assert abs(lorenz / (np.pi**2 * kB**2 / (3 * e**2)) - 1) < 1e-8
heat_flow = flow_boson * (kB * T)**2 / h
assert abs(heat_flow / (kappa0 * (T_hot - T_cold)) - 1) < 1e-7

print("CONDUCTANCE INTEGRALS (units kB^2 T/h)")
print(f"boson branch: {boson:.6f}")
print(f"fermion channel, both sides of mu: {fermion:.6f}")
print(f"fermion channel, one side of mu: {fermion_half:.6f}")
print(f"Boltzmann factor e^-x as occupation: {classical:.6f}")
print(f"Boltzmann-factor value / quantum value: {classical/QUANTUM:.3f}")
print(f"fermion, mu at band edge, open circuit: {edge:.4f}")
print(f"same, from solving for zero current: {edge_direct:.4f}")
print(f"band edge / quantum value: {edge/QUANTUM:.3f}")
print(f"mu 10 kBT above edge / quantum value: {deep/QUANTUM:.4f}")
print("STATE COUNTING ON A RING")
print(f"boson states at n = 0..6: {boson_states[:7]}")
print(f"neutral fermion states: {[fermion_states[(2*n, 0)] for n in range(7)]}")
print(f"both at n = 12: {boson_states[12]}, {fermion_states[(24, 0)]}")
print(f"level spacing / kBT in ring sums: {spacing}")
print(f"ring energy, bosons: {ring_boson:.3f} kBT")
print(f"ring energy, fermions: {ring_fermion:.3f} kBT")
print(f"fermion minus boson energy: {ring_fermion-ring_boson:.4f} kBT")
print("EXAMPLE: COMMON VALUES")
print(f"temperature: {T} K; kBT: {kB*T/e*1e3:.5f} meV")
print(f"kappa0/T: {kappa0/T*1e12:.4f} pW/K^2")
print(f"kappa0: {kappa0*1e15:.2f} fW/K")
print(f"four phonon branches: {4*kappa0*1e15:.1f} fW/K")
print(f"two electron spin channels: {2*kappa0*1e15:.1f} fW/K")
print(f"reservoirs: {T_hot} K and {T_cold} K")
print(f"heat flow per channel: {heat_flow*1e15:.3f} fW")
print(f"kappa0/(T e^2/h): {lorenz:.4e} V^2/K^2")
print("MgO BEAM (rough material data)")
print(f"c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"density: {density/1000:.1f} g/cm^3; width: {width*1e9:.0f} nm")
print(f"anisotropy 2c44/(c11-c12): {2*c44/(c11-c12):.2f}")
print(f"shear speed: {v_shear/1e3:.2f} km/s; bar speed: {v_bar/1e3:.2f} km/s")
print(f"gapless branches found: {gapless}")
print(f"lowest gapped energy at k=0: {at_zero[4]*hbar*v_shear/width/e*1e3:.4f} meV")
print(f"beam conductance/kappa0 at 0.1 K: {beam_cold:.4f}")
print(f"beam conductance/kappa0 at 0.3 K: {beam_warm:.2f}")
print("BEAM END (longitudinal branch, one exponential horn)")
print(f"flare length of endless horn: {horn_length*1e6:.0f} um; cutoff x_c: {x_c:.4f}")
print(f"horn loss / kappa0: {100*horn_loss/QUANTUM:.2f} %")
print(f"boson loss, energies below x_c blocked: {100*block_boson/QUANTUM:.2f} %")
print(f"fermion loss, |x| < x_c blocked: {100*block_fermion/QUANTUM:.5f} %")
print("POINT CONTACT (model parameters)")
print(f"subband bottoms from mu: {bottom}, {next_bottom} meV")
print(f"barrier curvature energy: {curvature} meV")
print(f"conductance per spin/kappa0 at 0.1 K: {contact_cold:.6f}")
print(f"conductance per spin/kappa0 at 4 K: {contact_warm:.4f}")
print("ALL CHECKS PASSED")
```

It prints:

```
CONDUCTANCE INTEGRALS (units kB^2 T/h)
boson branch: 3.289868
fermion channel, both sides of mu: 3.289868
fermion channel, one side of mu: 1.644934
Boltzmann factor e^-x as occupation: 2.000000
Boltzmann-factor value / quantum value: 0.608
fermion, mu at band edge, open circuit: 0.6840
same, from solving for zero current: 0.6840
band edge / quantum value: 0.208
mu 10 kBT above edge / quantum value: 0.9983
STATE COUNTING ON A RING
boson states at n = 0..6: [1, 1, 2, 3, 5, 7, 11]
neutral fermion states: [1, 1, 2, 3, 5, 7, 11]
both at n = 12: 77, 77
level spacing / kBT in ring sums: 0.001
ring energy, bosons: 1644.434 kBT
ring energy, fermions: 1644.934 kBT
fermion minus boson energy: 0.5000 kBT
EXAMPLE: COMMON VALUES
temperature: 0.1 K; kBT: 0.00862 meV
kappa0/T: 0.9464 pW/K^2
kappa0: 94.64 fW/K
four phonon branches: 378.6 fW/K
two electron spin channels: 189.3 fW/K
reservoirs: 0.11 K and 0.09 K
heat flow per channel: 1.893 fW
kappa0/(T e^2/h): 2.4430e-08 V^2/K^2
MgO BEAM (rough material data)
c11, c12, c44: 300, 95, 155 GPa
density: 3.6 g/cm^3; width: 100 nm
anisotropy 2c44/(c11-c12): 1.51
shear speed: 6.56 km/s; bar speed: 8.40 km/s
gapless branches found: 4
lowest gapped energy at k=0: 0.1357 meV
beam conductance/kappa0 at 0.1 K: 4.0000
beam conductance/kappa0 at 0.3 K: 4.34
BEAM END (longitudinal branch, one exponential horn)
flare length of endless horn: 10 um; cutoff x_c: 0.0642
horn loss / kappa0: 2.59 %
boson loss, energies below x_c blocked: 1.95 %
fermion loss, |x| < x_c blocked: 0.00134 %
POINT CONTACT (model parameters)
subband bottoms from mu: -2.0, 3.0 meV
barrier curvature energy: 1.0 meV
conductance per spin/kappa0 at 0.1 K: 0.999996
conductance per spin/kappa0 at 4 K: 0.9552
ALL CHECKS PASSED
```
